## Separable-interaction model of a giant resonance

A giant resonance is a single excitation that carries most of the dipole oscillator strength of a many-electron system. We derive such a state from linear-response Kohn–Sham theory with an interaction that factorises in the dipole matrix elements.

### Premises and conventions

The system contains $N$ electrons of mass $m$ in a uniform medium of relative permittivity $\epsilon_r$. Lengths and energies are measured in the units

$$a_*=\frac{4\pi\epsilon_0\epsilon_r\hbar^2}{me^2},\qquad E_*=\frac{\hbar^2}{ma_*^2}.$$

Then $\hbar=m=1$, the Coulomb repulsion is $1/|\mathbf r-\mathbf r'|$, and frequencies are energies. For $m=m_e$ and $\epsilon_r=1$ these are Hartree atomic units. The derivation rests on four premises.

1. **Ground state.** The system is finite and has a nondegenerate closed-shell ground state at zero temperature. Its Kohn–Sham Hamiltonian $\hat h_0=-\tfrac12\nabla^2+v_s(\mathbf r)$ has a local, spin-independent potential. The orbitals $\varphi_a$, with energies $E_a$, are chosen real.

2. **Transitions.** An index $q=(p,h)$ denotes the promotion of an electron from an occupied spin orbital $h$ to an empty one $p$ of the same spin, so the two spins are counted separately. A finite set of $M$ transitions is retained. Each has a bare energy $\varepsilon_q=E_p-E_h>0$ and a dipole matrix element $d_q=\langle p|z|h\rangle$, and not all $d_q$ vanish.

3. **Linear, adiabatic response.** An applied field along $z$ adds the potential energy $\mathcal E z\cos\omega t$ for each electron. The density changes by $\delta n(\mathbf r)\cos\omega t$, calculated to first order in $\mathcal E$ and without damping. This change induces a potential of amplitude $\int f_{\rm Hxc}(\mathbf r,\mathbf r')\,\delta n(\mathbf r')\,d^3r'$, where the Hartree–exchange–correlation kernel $f_{\rm Hxc}$ is real and independent of frequency.

4. **Separability.** Within the retained set the kernel has the matrix elements

$$K_{qq'}=\iint\varphi_p(\mathbf r)\varphi_h(\mathbf r)\,f_{\rm Hxc}(\mathbf r,\mathbf r')\,\varphi_{p'}(\mathbf r')\varphi_{h'}(\mathbf r')\,d^3r\,d^3r'=\kappa\,d_qd_{q'},\tag{1}$$

with a repulsive coupling constant $\kappa>0$. These are the matrix elements of the kernel $\kappa zz'$.

Since the electron charge is negative, the induced dipole amplitude is $\mu=-\int z\,\delta n\,d^3r$. The polarizability is $\alpha=\mu/\mathcal E$ and has the dimension of a volume.

### The available oscillator strength

Define the bare oscillator strengths and their total by

$$f_q=2\varepsilon_qd_q^2,\qquad S=\sum_qf_q.\tag{2}$$

A local potential commutes with $z$, so $[z,[\hat h_0,z]]=1$. Taking the expectation value in orbital $h$ and inserting a complete set of orbitals gives the Thomas–Reiche–Kuhn sum rule

$$\sum_a2(E_a-E_h)\,|\langle a|z|h\rangle|^2=1.$$

Now sum over the $N$ occupied spin orbitals. Terms in which $a$ is also occupied cancel in pairs, because the energy difference changes sign when $a$ and $h$ are exchanged. The remaining terms are the non-negative strengths of all particle–hole transitions, and they add up to $N$. Hence $S\le N$, with equality when the retained set includes every transition with $d_q\ne0$.

### The screened polarizability

Let $w(\mathbf r)\cos\omega t$ be the sum of the applied and induced potentials, and write $w_q=\langle p|w|h\rangle$. To first order an occupied orbital becomes $e^{-iE_ht}[\varphi_h+\sum_pc_q(t)\varphi_p]$. Projecting the time-dependent Kohn–Sham equation on $\varphi_p$ gives

$$i\dot c_q=\varepsilon_qc_q+w_q\cos\omega t.$$

For $\omega\ne\varepsilon_q$, the solution that oscillates at the driving frequency is

$$c_q(t)=\frac{w_q}{2}\left[\frac{e^{-i\omega t}}{\omega-\varepsilon_q}-\frac{e^{i\omega t}}{\omega+\varepsilon_q}\right].$$

This admixture changes the density by $2\,\mathrm{Re}\,c_q\,\varphi_p\varphi_h$. Adding the two fractions, we find

$$\delta n=\sum_qP_q\,\varphi_p\varphi_h,\qquad P_q=-\frac{2\varepsilon_q}{\varepsilon_q^2-\omega^2}\,w_q.\tag{3}$$

The coefficient of $w_q$ is odd in $\varepsilon_q$. Admixtures between two occupied orbitals therefore cancel in pairs in the density, which justifies leaving them out. The induced dipole is $\mu=-\sum_qd_qP_q$.

Without the induced potential, $w_q=\mathcal E d_q$, and Eq. (3) gives the bare polarizability

$$\alpha_0(\omega)=\sum_q\frac{f_q}{\varepsilon_q^2-\omega^2}.\tag{4}$$

With the induced potential included, Eq. (1) gives

$$w_q=\mathcal E d_q+\sum_{q'}K_{qq'}P_{q'}=d_q\,(\mathcal E-\kappa\mu).\tag{5}$$

Every transition is thus driven by the same effective field $\mathcal E-\kappa\mu$. Substituting Eq. (5) in Eq. (3), multiplying by $-d_q$ and summing yields $\mu=\alpha_0(\mathcal E-\kappa\mu)$. Solving for $\mu$ gives

$$\boxed{\alpha(\omega)=\frac{\alpha_0(\omega)}{1+\kappa\,\alpha_0(\omega)}}\tag{6}$$

At a pole of $\alpha_0$ this expression tends to the finite value $1/\kappa$. The poles of $\alpha$, which in linear-response theory are the dipole-allowed excitation energies, lie instead at the solutions $\Omega$ of

$$1+\kappa\sum_q\frac{f_q}{\varepsilon_q^2-\Omega^2}=0.\tag{7}$$

### Normal modes and conservation of strength

To count the modes and find their strengths, define

$$u_q=\frac{P_q}{\sqrt{2\varepsilon_q}},\qquad g_q=\sqrt{2\varepsilon_q}\,d_q,$$

so that $g_q^2=f_q$ and $g^{\mathsf T}g=S$. Multiply Eq. (3) by $(\varepsilon_q^2-\omega^2)/\sqrt{2\varepsilon_q}$ and insert Eq. (5) with $\mu=-g^{\mathsf T}u$. The result is

$$(C-\omega^2)\,u=-\mathcal E\,g,\qquad C=D+\kappa\,gg^{\mathsf T},\tag{8}$$

where $D$ is diagonal with entries $\varepsilon_q^2$. The matrix $C$ is real and symmetric. It is positive definite, because $u^{\mathsf T}Cu=\sum_q\varepsilon_q^2u_q^2+\kappa(g^{\mathsf T}u)^2>0$ for $u\ne0$. It therefore has $M$ orthonormal eigenvectors $u^{(n)}$ with positive eigenvalues $\Omega_n^2$. These are the free oscillations at $\mathcal E=0$, and their frequencies are real.

Expanding the solution of Eq. (8) in the eigenvectors gives

$$\alpha(\omega)=g^{\mathsf T}(C-\omega^2)^{-1}g=\sum_n\frac{F_n}{\Omega_n^2-\omega^2},\qquad F_n=\big(g^{\mathsf T}u^{(n)}\big)^2.\tag{9}$$

Comparison with Eq. (4) identifies $F_n$ as the oscillator strength of mode $n$. We call a mode bright if $F_n>0$ and dark if $F_n=0$. Completeness of the eigenvectors gives

$$\sum_nF_n=g^{\mathsf T}g=S,\tag{10}$$

so the interaction redistributes the strength and conserves its total.

### The roots interlace the bare energies

Group transitions of equal energy into levels. Within a level, any combination orthogonal to $g$ is annihilated by $gg^{\mathsf T}$ and is an eigenvector of $D$. It is therefore a dark mode at the bare energy. After these combinations are removed, one vector remains for each level of nonzero strength, namely the normalised projection of $g$ on that level.

Label these levels $\varepsilon_1<\varepsilon_2<\dots<\varepsilon_L$, and let $f_j$ be the summed strength of level $j$. In the remaining $L$-dimensional space $C$ keeps the form (8), with $g_j=\sqrt{f_j}$.

Regard $\alpha_0$ as a function of $\omega^2$. Away from its poles it increases strictly, since

$$\frac{d\alpha_0}{d(\omega^2)}=\sum_j\frac{f_j}{(\varepsilon_j^2-\omega^2)^2}>0.$$

Equation (7) requires $\alpha_0=-1/\kappa$, a negative value. There are three kinds of interval to examine.

- Below $\varepsilon_1$, every term of $\alpha_0$ is positive, and there is no root.
- Between $\varepsilon_j$ and $\varepsilon_{j+1}$, $\alpha_0$ rises monotonically from $-\infty$ to $+\infty$, and there is one root.
- Above $\varepsilon_L$, $\alpha_0$ rises monotonically from $-\infty$ towards zero, and there is one root.

The $L$ roots thus satisfy

$$\boxed{\varepsilon_1<\Omega_1<\varepsilon_2<\Omega_2<\dots<\varepsilon_L<\Omega_L}\tag{11}$$

For each root, the vector with components $u_j=g_j/(\varepsilon_j^2-\Omega_n^2)$ obeys $(C-\Omega_n^2)u=(1+\kappa\alpha_0)g=0$. The roots therefore account for all $L$ eigenvalues in this space. The vector has overlap $g^{\mathsf T}u=\alpha_0=-1/\kappa$ and squared norm $\sum_jf_j/(\varepsilon_j^2-\Omega_n^2)^2$. Normalising it and using Eq. (9) gives

$$F_n=\left[\kappa^2\sum_j\frac{f_j}{(\varepsilon_j^2-\Omega_n^2)^2}\right]^{-1}.\tag{12}$$

Level $j$ contributes $f_j/(\varepsilon_j^2-\Omega_n^2)$ to the overlap. For each of the lower $L-1$ roots, these contributions have both signs and partly cancel. For the highest root they all have the same sign, and we call this mode collective.

### Concentration of strength in the highest root

Define the strength-weighted mean and variance of the squared bare energies, and a frequency $\Omega_c$, by

$$\bar\varepsilon^2=\frac1S\sum_jf_j\varepsilon_j^2,\qquad V=\frac1S\sum_jf_j(\varepsilon_j^2-\bar\varepsilon^2)^2,\qquad \Omega_c^2=\bar\varepsilon^2+\kappa S.$$

Equation (8) gives $Cg=Dg+\kappa Sg$, and hence

$$(C-\Omega_c^2)\,g=(D-\bar\varepsilon^2)\,g.$$

Take first the scalar product of this identity with $g$, and then its squared norm. Evaluating the left side in the eigenbasis of $C$ and the right side in that of $D$, we obtain

$$\sum_nF_n(\Omega_n^2-\Omega_c^2)=0,\qquad \sum_nF_n(\Omega_n^2-\Omega_c^2)^2=SV.\tag{13}$$

The interaction therefore shifts the centroid of the strength, on the scale of squared frequency, by $\kappa S$ and leaves its variance unchanged.

Suppose now that the coupling is strong enough that $\Omega_c>\varepsilon_L$. By Eq. (11) each lower root lies below $\varepsilon_L$, so its squared frequency is farther from the centroid than $\Omega_c^2-\varepsilon_L^2$. The lower roots together carry the strength $S-F_L$. The second relation in Eq. (13) then implies $(S-F_L)(\Omega_c^2-\varepsilon_L^2)^2\le SV$, or

$$\frac{F_L}{S}\ge1-\frac{V}{(\Omega_c^2-\varepsilon_L^2)^2}.\tag{14}$$

The same relations locate the highest root. It cannot lie below the centroid. For an upper bound, consider

$$\sum_nF_n(\Omega_n^2-\varepsilon_L^2)(\Omega_n^2-\Omega_L^2)\ge0,$$

which holds because both brackets are negative for $n<L$ and the last term vanishes. By Eqs. (10) and (13), this sum equals $S[V+(\Omega_c^2-\varepsilon_L^2)(\Omega_c^2-\Omega_L^2)]$. Therefore

$$\Omega_c^2\le\Omega_L^2\le\Omega_c^2+\frac{V}{\Omega_c^2-\varepsilon_L^2}.\tag{15}$$

As $\kappa$ grows at fixed bare spectrum, $F_L/S\to1$ and $\Omega_L^2-\Omega_c^2\to0$. In this limit the collective mode takes all the retained strength $S$, so it becomes a giant resonance if $S$ is most of the sum-rule value $N$. The other roots remain confined between the bare levels.

### Degenerate transitions

If all retained transitions have the same energy $\varepsilon$, the concentration is complete at any $\kappa>0$. Here $L=1$ and $\alpha_0=S/(\varepsilon^2-\omega^2)$, so Eq. (6) becomes

$$\alpha(\omega)=\frac{S}{\varepsilon^2+\kappa S-\omega^2}.$$

There is a single pole. It has the full strength $F=S$ and lies at

$$\boxed{\Omega^2=\varepsilon^2+\kappa S=\varepsilon^2+2\kappa\varepsilon\sum_qd_q^2}\tag{16}$$

Its eigenvector is $g/\sqrt S$, so each transition takes part with an amplitude proportional to its own dipole matrix element. The other $M-1$ modes are orthogonal to $g$. They are dark and stay at $\varepsilon$.

Define the transition dipole $d_{\rm coll}$ of the bright state through $F=2\Omega d_{\rm coll}^2$. Equating this to $S$ gives

$$d_{\rm coll}^2=\frac{\varepsilon}{\Omega}\sum_qd_q^2.$$

For $M$ transitions with equal dipoles, the squared transition dipole is $M\varepsilon/\Omega$ times that of one bare transition.

### The coupling constant of a sphere

To fix $\kappa$ we add a fifth premise: exchange and correlation are omitted from the kernel, and $\kappa$ is matched to the Hartree potential inside a rigidly displaced, uniform sphere of electrons.

Let the sphere have radius $R$ and density $n_0=3N/(4\pi R^3)$. A displacement $\xi$ along $z$ produces, to first order, the surface density

$$\delta n=n_0\,\xi\cos\theta\;\delta(r-R).$$

Its dipole moment is $\mu=-\tfrac{4\pi}{3}R^3n_0\xi=-N\xi$. To find the potential at $r<R$, expand $1/|\mathbf r-\mathbf r'|$ in Legendre polynomials of the angle $\gamma$ between $\mathbf r$ and $\mathbf r'$. By orthogonality, the factor $\cos\theta'$ selects the term $(r/R^2)\cos\gamma$. The integral of $\cos\theta'\cos\gamma$ over the directions of $\mathbf r'$ is $\tfrac{4\pi}{3}\cos\theta$, so

$$\delta v_{\rm H}=\frac{4\pi}{3}\,n_0\,\xi\,r\cos\theta=-\frac{\mu}{R^3}\,z.$$

The separable kernel $\kappa zz'$ produces the potential $-\kappa\mu z$. The two agree for

$$\kappa=\frac1{R^3}.\tag{17}$$

If the degenerate transitions also exhaust the sum rule, so that $S=N$, Eq. (16) becomes

$$\boxed{\Omega^2=\varepsilon^2+\frac{N}{R^3}}\tag{18}$$

A parabolic potential $v_s=\tfrac12\varepsilon^2r^2$ with filled oscillator shells meets both conditions. The operator $z$ changes the oscillator quantum number by one, so every transition with $d_q\ne0$ leads from the last filled shell to the first empty one and has energy $\varepsilon$. For a degenerate set that does not exhaust the sum rule, $S$ takes the place of $N$ in Eq. (18).

In terms of the plasma frequency, defined by $\omega_p^2=4\pi n_0$, the interaction term is $N/R^3=\omega_p^2/3$. In SI units this squared frequency is $Ne^2/(4\pi\epsilon_0\epsilon_rmR^3)$. As $\varepsilon\to0$ at fixed $N$ and $R$, the resonance tends to $\omega_p/\sqrt3$, and the static polarizability $N/\Omega^2$ tends to $R^3$.

### Numerical illustration: a doped semiconductor dot

Consider a model quantum dot with one isotropic parabolic conduction band. We assume $N=$ 20 electrons, an effective mass of 0.3 $m_e$, a relative permittivity of 10 inside and outside the dot, and a radius of 15 nm. We also assume that $v_s$ is zero inside the dot and infinite outside, and that $\kappa=1/R^3$. All results below belong to this model. Its units are $a_*=$ 1.76 nm and $E_*=$ 81.6 meV, so that $R/a_*=$ 8.50.

The orbitals are real spherical harmonics multiplied by the normalised radial functions

$$\mathcal R_{nl}(r)=\sqrt{\frac{2}{R^3}}\;\frac{j_l(x_{nl}r/R)}{|j_{l+1}(x_{nl})|},\qquad E_{nl}=\frac{x_{nl}^2}{2R^2},$$

where $x_{nl}$ is the $n$th positive zero of the spherical Bessel function $j_l$. The electrons fill the shells 1s, 1p, 1d and 2s. The dipole operator changes $l$ by one, and we retain the three lowest allowed levels: 1d → 1f, 2s → 2p and 1d → 2p.

Between angular momenta $l$ and $l+1$ with azimuthal number $m_l$, the squared matrix element of $\cos\theta$ is $[(l+1)^2-m_l^2]/[(2l+1)(2l+3)]$. Its sum over $m_l$ is $l_>/3$, where $l_>$ is the larger of the two angular momenta, and this sum is unchanged by the passage to real harmonics. With a factor 2 for spin, Eq. (2) gives the level strengths

$$f_j=\frac{4l_>}{3}\,\varepsilon_j\left[\int_0^R\mathcal R_{n'l'}\,\mathcal R_{nl}\,r^3\,dr\right]^2.$$

Row $j$ of the table lists the $j$th bare level, followed by the $j$th root of Eq. (7) and its strength from Eq. (12).

| $j$ | Bare level | $\varepsilon_j$ (meV) | $f_j$ | $\Omega_j$ (meV) | $F_j$ |
|---|---|---|---|---|---|
| 1 | 1d → 1f | 8.81 | 13.64 | 10.81 | 0.32 |
| 2 | 2s → 2p | 11.40 | 3.05 | 13.88 | 1.99 |
| 3 | 1d → 2p | 14.94 | 2.28 | 18.08 | 16.66 |

The roots interlace the bare energies, as Eq. (11) requires. Both sets of strengths add up to $S=$ 18.97, which is 94.8 % of the sum-rule value $N$. Without the interaction, the lowest level holds 71.9 % of $S$. With it, the lowest root keeps 1.7 % and the highest takes 87.8 %. By Eq. (6), the static polarizability falls from 2.27 $R^3$ to 0.694 $R^3$.

The root-mean-square bare energy is $\bar\varepsilon=$ 10.18 meV, and the centroid lies at $\Omega_c=$ 17.58 meV. Since this exceeds $\varepsilon_3$, the bounds (14) and (15) apply. They give the collective mode at least 68.7 % of $S$ and place it between 17.58 and 18.33 meV, in agreement with the table.

Finally, put the full strength $N$ at the single energy $\varepsilon=\bar\varepsilon$. With $\sqrt{N/R^3}$ equal to 14.72 meV, Eq. (18) gives a giant resonance at 17.90 meV, which differs by 0.98 % from the three-level value of 18.08 meV.